# Poisson kernel and mean conductance of a cavity behind tunnel barriers

## First half: from one channel to the Poisson kernel

### What goes wrong with the two obvious guesses

A chaotic cavity is joined to two leads with \(N_1\) and \(N_2\) channels. At each entrance a barrier transmits a fraction \(\Gamma\) of the incident flux in every channel. We want the mean conductance, averaged over cavity shape or energy.

One guess is to take the whole scattering matrix as a random unitary matrix. All outgoing channels are then equally likely, and the mean is \(N_1N_2/(N_1+N_2)\) in units of \(2e^2/h\), whatever the barriers are. With six channels per lead this gives 3, even if the entrances are nearly closed.

The other guess is to add the contact resistances \(1/(N_1\Gamma)\) and \(1/(N_2\Gamma)\), which gives \(N_1N_2\Gamma/(N_1+N_2)\). This contains the barriers but no interference. For one channel per lead and \(\Gamma=0.64\) it gives 0.320, while the results below are 0.282 without time-reversal symmetry and 0.197 with it.

The cure is to keep the random matrix for the cavity alone and to attach the barriers by wave matching. We assume elastic, phase-coherent motion of independent electrons, a cavity explored thoroughly before escape, and barriers that are the same for every member of the ensemble.

### One channel

Let the cavity return a wave with phase factor \(S_0=e^{i\theta}\), \(\theta\) uniform on the circle. Put \(\rho=\sqrt{1-\Gamma}\). The barrier reflects with amplitude \(-\rho\) from outside and \(+\rho\) from inside, and transmits with \(\sqrt\Gamma\) both ways. The opposite signs make the barrier matrix unitary. A wave may be reflected at once, or enter and leave after any number of internal reflections:
\[
S=-\rho+\Gamma S_0\sum_{n\ge0}(\rho S_0)^n=-\rho+\frac{\Gamma S_0}{1-\rho S_0}=\frac{S_0-\rho}{1-\rho S_0}.
\]
The last form uses \(\Gamma+\rho^2=1\). Its derivative is
\[
\frac{dS}{dS_0}=\frac{(1-\rho S_0)+\rho(S_0-\rho)}{(1-\rho S_0)^2}=\frac{\Gamma}{(1-\rho S_0)^2}.
\]
Inverting the map gives \(S_0=(S+\rho)/(1+\rho S)\), hence \(1-\rho S_0=\Gamma/(1+\rho S)\) and \(|dS/dS_0|=|1+\rho S|^2/\Gamma\). A uniform density is divided by this stretching factor:
\[
P(S)=\frac{1-\rho^2}{|1+\rho S|^2}.
\]
Here \(P\) is relative to the uniform density on the circle.

Limits: for \(\Gamma=1\) the density is uniform. For \(\Gamma\to0\) it peaks at \(S=-1\) with height \((1+\rho)/(1-\rho)\), because nearly every wave is reflected at the barrier. The mean is \(-\rho\), since every term of the series with a positive power of \(S_0\) averages to zero.

### Many channels: composition

Let \(M=N_1+N_2\ge2\). The barriers of both leads together form one unitary matrix with \(M\times M\) blocks,
\[
\mathcal B=\begin{pmatrix} r&t'\\ t&r'\end{pmatrix},
\]
where \(r\) reflects on the lead side, \(r'\) on the cavity side, \(t\) transmits inward and \(t'\) outward. For an incoming vector \(c\), let \(a\) be the wave entering the cavity region and \(b=S_0a\) the wave coming back. Then
\[
c_{\rm out}=rc+t'b,\qquad a=tc+r'b .
\]
The second equation gives \(a=Ac\), and the first then gives \(S\):
\[
A=(1-r'S_0)^{-1}t,\qquad S=r+t'S_0A. \tag{1}
\]
We take \(t\) invertible, so no channel is fully closed. From \(tt^\dagger+r'r'^\dagger=1\) it follows that \(r'\) shortens every vector, so the inverse exists and its geometric series converges. Flux conservation at the barrier reads \(|c_{\rm out}|^2+|a|^2=|c|^2+|b|^2\), and \(|b|=|a|\), so \(S\) is unitary.

### The ensembles and their measures

Without time-reversal symmetry (\(\beta=2\)), \(S_0\) is distributed by the measure invariant under \(S_0\to US_0V\) with fixed unitary \(U,V\). Locally it is the volume element of the Hermitian matrix
\[
dH=-iS^\dagger dS .
\]
With time-reversal symmetry and no spin-orbit coupling (\(\beta=1\)), \(S_0\) is symmetric. A symmetric unitary matrix \(X+iY\), with \(X,Y\) real symmetric, obeys \(X^2+Y^2=1\) and \(XY=YX\), so one real orthogonal \(O\) diagonalizes both parts: \(S=ODO^T\), with \(D\) the diagonal matrix of phase factors. Therefore \(S=V^TV\) with \(V=D^{1/2}O^T\) unitary. Define \(dH\) by
\[
dS=iV^T\,dH\,V .
\]
This \(dH\) is symmetric because \(dS\) is, and Hermitian because \(S+dS\) is unitary; hence it is real. Another choice of \(V\) differs by a real orthogonal factor on the left, which only rotates \(dH\). The volume element of \(dH\) is invariant under \(S\to U^TSU\).

Both measures are unchanged by \(S_0\to e^{i\alpha}S_0\). Each term of the expansion of (1) that contains \(S_0\) therefore averages to zero, and
\[
\langle S\rangle=r. \tag{2}
\]

We shall also need the density of the eigenphases. Write \(S_0=UDU^\dagger\), \(D={\rm diag}(z_k)\), and \(d\omega=U^\dagger dU\), which is anti-Hermitian. Then
\[
dS_0=U(d\omega\,D-D\,d\omega+dD)U^\dagger .
\]
The off-diagonal elements of the bracket are \(d\omega_{kl}(z_l-z_k)\). The remaining factors in \(dH\) have modulus one. For \(\beta=2\) each \(d\omega_{kl}\) has two real components and contributes \(|z_k-z_l|^2\) to the volume; for \(\beta=1\), where \(U=O\) is real, it has one and contributes \(|z_k-z_l|\). The eigenphase density is thus
\[
p(\theta_1,\dots,\theta_M)\propto\prod_{k<l}|z_k-z_l|^\beta . \tag{3}
\]

### How a small change passes through the barrier

Differentiating \((1-r'S_0)A=t\) gives \(dA=(1-r'S_0)^{-1}r'\,dS_0A\). Hence
\[
dS=t'\left[1+S_0(1-r'S_0)^{-1}r'\right]dS_0A .
\]
The bracket equals \((1-S_0r')^{-1}\). To see this, multiply it on the right by \(1-S_0r'\) and use \(r'(1-S_0r')=(1-r'S_0)r'\): the product is \(1-S_0r'+S_0r'=1\). So
\[
dS=L\,dS_0\,A,\qquad L=t'(1-S_0r')^{-1}. \tag{4}
\]
The factors \(L\) and \(A\) are linked by unitarity. From \(\mathcal B^\dagger\mathcal B=1\) we have
\[
r^\dagger t'=-t^\dagger r',\qquad t'^\dagger t'=1-r'^\dagger r',
\]
and \(t^\dagger=A^\dagger(1-S_0^\dagger r'^\dagger)\). Therefore
\[
\begin{aligned}
S^\dagger t'&=r^\dagger t'+A^\dagger S_0^\dagger t'^\dagger t'\\
&=-A^\dagger r'+A^\dagger S_0^\dagger r'^\dagger r'+A^\dagger S_0^\dagger-A^\dagger S_0^\dagger r'^\dagger r'\\
&=A^\dagger S_0^\dagger(1-S_0r').
\end{aligned}
\]
Multiplying by \((1-S_0r')^{-1}\) on the right gives
\[
S^\dagger L=A^\dagger S_0^\dagger. \tag{5}
\]

**No time reversal.** Equations (4) and (5) give \(S^\dagger dS=A^\dagger(S_0^\dagger dS_0)A\), or \(dH=A^\dagger dH_0A\). Let \(d_1,\dots,d_M\) be the singular values of \(A\). Its unitary factors preserve volume, so the map amounts to multiplying element \(ij\) by \(d_id_j\). There are \(M\) real diagonal elements and two real components for each pair, so the volume factor is
\[
\prod_i d_i^2\prod_{i<j}(d_id_j)^2=\prod_i d_i^{2M}=|\det A|^{2M}.
\]

**Time reversal.** The barrier matrix is now symmetric, so \(r,r'\) are symmetric and \(t'=t^T\). Then \(L=A^T\), and
\[
dH=Q^T\,dH_0\,Q,\qquad Q=V_0AV^{-1}.
\]
The matrix \(Q\) is real. Indeed (5) reads \(V^\dagger V^*A^T=A^\dagger V_0^\dagger V_0^*\). Multiplication by \(V\) on the left and \(V_0^T\) on the right gives \(V^*A^TV_0^T=VA^\dagger V_0^\dagger\), which is \(Q^T=Q^\dagger\). Each pair now has one component, and \(|\det Q|=|\det A|\), so the volume factor is
\[
\prod_i d_i^2\prod_{i<j}d_id_j=|\det A|^{M+1}.
\]
Both cases are covered by \(|\det A|^{\beta M+2-\beta}\).

### The kernel

It remains to express \(A\) through \(S\). Using \(1-r^\dagger r=t^\dagger t\) and \(r^\dagger t'=-t^\dagger r'\),
\[
1-r^\dagger S=t^\dagger t+t^\dagger r'S_0A=t^\dagger(t+r'S_0A)=t^\dagger A,
\]
since \(t=(1-r'S_0)A\). Taking determinants, with \(|\det t|^2=\det(1-r^\dagger r)\), we find
\[
|\det A|^2=\frac{|\det(1-r^\dagger S)|^2}{\det(1-r^\dagger r)} .
\]
The density is the inverse of the volume factor:
\[
P(S)=\left[\frac{\det(1-r^\dagger r)}{|\det(1-r^\dagger S)|^2}\right]^{(\beta M+2-\beta)/2}. \tag{6}
\]
This is the Poisson kernel, relative to the normalized invariant measure.

No constant is missing, because the map covers each \(S\) once. Equation (1) determines \(Y=S_0(1-r'S_0)^{-1}=t'^{-1}(S-r)t^{-1}\), and then \(S_0=(1+Yr')^{-1}Y\), so two cavities cannot give the same \(S\). The inverse exists because \(1+Yr'=(1-S_0r')^{-1}\). The image is open, since the Jacobian never vanishes, and closed, since the space of \(S_0\) is compact. The space of admissible \(S\) is connected, so the image is all of it.

The kernel depends on the barrier through \(r\) alone. Different barriers with the same prompt reflection matrix give the same distribution.

### Tests of this stage

For \(r=0\) the density is 1 and the circular ensemble returns. For \(M=1\) the exponent is 1 for both symmetry classes, and \(r=-\rho\) reproduces the one-channel result.

For three channels and randomly chosen barrier matrices, the Jacobian was computed by finite differences for both classes. Its product with (6) differed from 1 by at most \(1.3\times10^{-9}\).

For two channels, \(\beta=2\), \(\Gamma=0.64\) and \(r=-0.6\), direct integration of the kernel over the unitary matrices gave a total probability of 1.00000000 and a mean \(S_{11}\) of \(-0.600000\), as (2) requires.

## Second half: the mean conductance

### What is carried over

There are \(M=N_1+N_2\) channels, all with transparency \(\Gamma\), and \(\rho=\sqrt{1-\Gamma}\). The cavity matrix \(S_0\) has eigenvalues \(z_k=e^{i\theta_k}\) with density (3), \(\beta=2\) without and \(\beta=1\) with time-reversal symmetry. For \(r=-\rho\), \(r'=\rho\), \(t=t'=\sqrt\Gamma\), equation (1) becomes
\[
S=(S_0-\rho)(1-\rho S_0)^{-1}. \tag{7}
\]
Its distribution is the Poisson kernel (6). The conductance is \(G=(2e^2/h)T\), where the 2 counts spin and \(T=\sum_{a\in2,\,b\in1}|S_{ab}|^2\).

### Averaging over eigenvectors

By (7), \(S\) has the eigenvectors of \(S_0\), and eigenvalues \(f_k=(z_k-\rho)/(1-\rho z_k)\) of modulus one. The invariance of the ensemble makes the eigenvector matrix \(U\) uniformly distributed, independently of the eigenphases: unitary for \(\beta=2\), real orthogonal for \(\beta=1\). Thus
\[
S_{aa}=\sum_kq_kf_k,\qquad q_k=|U_{ak}|^2 .
\]
To find the moments of \(q_k\), write a vector of independent complex Gaussians \(g_k\), \(\langle|g_k|^2\rangle=1\), as a length times an independent uniform direction. Since \(\langle|g_k|^4\rangle=2\), the squared length \(R\) has \(\langle R^2\rangle=2M+M(M-1)=M(M+1)\). Dividing,
\[
\langle q_kq_l\rangle=\frac{1+\delta_{kl}}{M(M+1)}\quad(\beta=2).
\]
For real Gaussians the fourth moment is 3 and \(\langle R^2\rangle=M(M+2)\), so
\[
\langle q_kq_l\rangle=\frac{1+2\delta_{kl}}{M(M+2)}\quad(\beta=1).
\]
With \(K=\langle|{\rm tr}\,S|^2\rangle\) this gives
\[
\langle|S_{aa}|^2\rangle=\frac{K+M}{M(M+1)}\ (\beta=2),\qquad \frac{K+2M}{M(M+2)}\ (\beta=1). \tag{8}
\]
Each row of \(S\) has unit norm, and its \(M-1\) off-diagonal elements have equal mean squares by permutation symmetry. Subtracting (8) from 1, dividing by \(M-1\) and multiplying by \(N_1N_2\),
\[
\langle T\rangle_{2}=\frac{N_1N_2(M^2-K)}{M(M^2-1)},\qquad
\langle T\rangle_{1}=\frac{N_1N_2(M^2-K)}{M(M+2)(M-1)}. \tag{9}
\]

The conductance now requires one number, the mean square trace. Expanding \(f\) in powers of \(z\),
\[
{\rm tr}\,S=-\rho M+\Gamma\sum_{n\ge1}\rho^{n-1}p_n,\qquad p_n=\sum_kz_k^n .
\]
A common shift of all phases leaves the ensemble unchanged, so \(\langle p_n\rangle=0\) and \(\langle p_np_m^*\rangle=0\) for \(n\ne m\). Hence
\[
K=\rho^2M^2+C,\qquad C=\Gamma^2\sum_{n\ge1}(1-\Gamma)^{n-1}\langle|p_n|^2\rangle,
\]
and \(M^2-K=M^2\Gamma-C\). Here \(C\) is the variance of \({\rm tr}\,S\).

### No time reversal: a closed result

For \(\beta=2\), (3) is the squared modulus of the determinant with elements \(z_k^j\), \(j=0,\dots,M-1\). Up to normalization it is the probability density of \(M\) free fermions on a ring that fill the plane waves \(0\) to \(M-1\). Multiplication by \(p_n\) gives the sum of the states in which one fermion is raised from \(j\) to \(j+n\). A term vanishes if \(j+n\) is occupied; the others are orthonormal. The squared norm counts them:
\[
\langle|p_n|^2\rangle=\min(n,M).
\]
Integration over (3) for \(M=3\) gave 1, 2, 3, 3, 3 for \(n=1\) to 5. Since \(\min(n,M)\) counts the integers \(k\le M\) with \(k\le n\),
\[
C=\Gamma^2\sum_{k=1}^M\sum_{n\ge k}(1-\Gamma)^{n-1}
=\Gamma\sum_{k=1}^M(1-\Gamma)^{k-1}=1-(1-\Gamma)^M .
\]
Therefore
\[
\boxed{\langle T\rangle_2=N_1N_2\,\frac{M^2\Gamma-1+(1-\Gamma)^M}{M(M^2-1)}} \tag{10}
\]

For \(\Gamma=1\) this is \(N_1N_2/M\). At fixed \(\Gamma\) and large \(M\) it is \(N_1N_2\Gamma/M\), the series-resistance law. For \(\Gamma\to0\) at fixed \(M\), however, \((1-\Gamma)^M\approx1-M\Gamma\) gives \(N_1N_2\Gamma/(M+1)\), smaller by the factor \(M/(M+1)\).

For \(N_1=N_2=1\), (10) becomes \(\Gamma(2+\Gamma)/6\), or 0.2816 at \(\Gamma=0.64\). Integrating \(|S_{12}|^2\) directly over the Poisson kernel gave 0.281600.

### Time reversal: bounding the trace variance

For \(\beta=1\) we bound \(C\) by integrating a total derivative. Define
\[
w_k=\frac{\rho z_k}{1-\rho z_k}=\sum_{n\ge1}\rho^nz_k^n,\quad W=\sum_kw_k,\quad \mathcal D=\rho\frac{d}{d\rho}.
\]
Then \(\partial_{\theta_k}w_k=i\mathcal Dw_k\) and \(\mathcal Dw_k=w_k+w_k^2\). The density (3) is periodic and continuous, so
\[
0=\int\sum_k\partial_{\theta_k}(w_kW^*p)\,d^M\theta .
\]
The derivative acts on three factors. From \(w_k\) we get \(i(\mathcal DW)W^*\). From \(W^*\) we get \(-i\sum_kw_k(\mathcal Dw_k)^*\). For \(p\),
\[
\partial_{\theta_k}\ln p=\frac\beta2\sum_{l\ne k}\cot\frac{\theta_k-\theta_l}{2}
=\frac{i\beta}{2}\sum_{l\ne k}\frac{z_k+z_l}{z_k-z_l}.
\]
Its contribution, symmetrized in \(k,l\), is \(W^*\) times
\[
\frac{i\beta}{4}\sum_{k\ne l}(w_k-w_l)\frac{z_k+z_l}{z_k-z_l}
=\frac{i\beta}{4}\sum_{k\ne l}(w_k+w_l+2w_kw_l).
\]
This follows from \(w_k-w_l=\rho(z_k-z_l)/[(1-\rho z_k)(1-\rho z_l)]\) and \(1/(1-\rho z)=1+w\). With \(\sum_kw_k^2=\mathcal DW-W\), the last double sum is
\[
2(M-1)W+2W^2-2(\mathcal DW-W)=2(MW+W^2-\mathcal DW).
\]
Collecting the three parts and dividing by \(i\),
\[
\frac\beta2\langle(M+W)|W|^2\rangle+\left(1-\frac\beta2\right)\langle(\mathcal DW)W^*\rangle=\frac{M\rho^2}{\Gamma^2}. \tag{11}
\]
On the right, each phase is uniform by itself, so \(\langle\sum_kw_k(\mathcal Dw_k)^*\rangle=M\sum_nn\rho^{2n}=M\rho^2/(1-\rho^2)^2\).

The second term on the left is not negative, since \(\langle(\mathcal DW)W^*\rangle=\sum_nn\rho^{2n}\langle|p_n|^2\rangle\). Also
\[
{\rm Re}(1+2w_k)=\frac{1-\rho^2}{|1-\rho z_k|^2}\ge\frac{1-\rho}{1+\rho},
\]
so \({\rm Re}\,w_k\ge-\rho/(1+\rho)\) and \(M+{\rm Re}\,W\ge M/(1+\rho)\). For \(\beta=1\), (11) then gives \(\langle|W|^2\rangle\le2(1+\rho)\rho^2/\Gamma^2\). Because \({\rm tr}\,S+\rho M=(\Gamma/\rho)W\),
\[
0\le C\le2(1+\rho). \tag{12}
\]
The bound does not grow with \(M\). Independent phases would have \(\langle|p_n|^2\rangle=M\) and \(C=M\Gamma\). The repulsion in (3), which acts between all pairs of phases and not only between neighbours, removes that growth.

### Weak localization

The mean for \(\beta=1\) is
\[
\boxed{\langle T\rangle_1=N_1N_2\,\frac{M^2\Gamma-C}{M(M+2)(M-1)}} \tag{13}
\]
Subtract \(N_1N_2\Gamma(M-1)/M^2\). Since \((M-1)^2(M+2)=M^3-3M+2\),
\[
\langle T\rangle_1=N_1N_2\left[\frac\Gamma M-\frac{\Gamma}{M^2}+\frac{\Gamma(3-2/M)-C}{M(M+2)(M-1)}\right]. \tag{14}
\]
By (12) the last term is of order \(1/M^3\). For \(N_1=N_2=N\) the leading terms are \(N\Gamma/2-\Gamma/4\). To resolve the second term one needs \(M\Gamma\gg1\), because the remainder relative to it can be of order \(1/(M\Gamma)\).

The origin of the loss is visible in (8). Removing the prompt part \(\rho^2\) leaves \((M\Gamma+C)/[M(M+1)]\) for \(\beta=2\) and \((2M\Gamma+C)/[M(M+2)]\) for \(\beta=1\). For large \(M\) at fixed \(\Gamma\) these are \(\Gamma/M\) and \(2\Gamma/M\): time-reversal symmetry doubles the fluctuating reflection into the channel of incidence. Flux conservation takes the excess from the other channels.

An exact sum for \(C\) follows from the known form factor of the orthogonal ensemble, quoted here without derivation: \(\langle|p_n|^2\rangle=2n-n\sum_{m=1}^n[m+(M-1)/2]^{-1}\) for \(n\le M\), and \(2M-n\sum_{m=1}^M[m+n-(M+1)/2]^{-1}\) for \(n\ge M\). Two limits can be found directly. As \(\rho\to0\), \(W\approx\rho p_1\), and (11) gives \(\langle|p_1|^2\rangle=2M/(M+1)\). Then (13) reduces to \(N_1N_2/(M+1)\), the value without barriers. As \(\Gamma\to0\) at fixed \(M\), large \(n\) dominates the sum for \(C\). There the oscillating pair terms in \(\langle|p_n|^2\rangle\) average out, leaving \(M\). So \(C\approx M\Gamma\) and \(\langle T\rangle_1\to N_1N_2\Gamma/(M+2)\).

For one channel per lead and \(\Gamma=0.64\), quadrature over the cavity phases gave \(C=0.983446\). Then (13) is \((2.56-0.983446)/8=0.197069\), equal to the value from direct integration over the Poisson kernel.

### Six channels per lead

Take \(N_1=N_2=6\), \(M=12\), \(\Gamma=0.8\). The series law gives 2.400. In (10), \((0.2)^{12}\) is negligible:
\[
\langle T\rangle_2=\frac{36(115.2-1)}{12\times143}=2.396 .
\]
A sample of 20,000 random cavities gave \(2.394\pm0.002\). The same number of symmetric matrices gave \(C=1.769\pm0.013\), below the bound 2.894, so
\[
\langle T\rangle_1=\frac{36(115.2-1.769)}{12\times14\times11}=2.210 .
\]
The last digit carries the sampling error of \(C\); the exact form factor gives \(C=1.782\) and \(\langle T\rangle_1=2.209\). Direct sampling of \(T\) on those matrices gave \(2.208\pm0.002\); the two leading terms give 2.200. In further samples at the same \(\Gamma\), \(C\) was \(1.48\pm0.02\) for \(M=4\) and \(1.88\pm0.03\) for \(M=24\), where independent phases would give 19.2.

With the 12 channels divided as 2 and 10, the formulas give 1.331 and 1.228 (1.227 with the exact \(C\)) for \(\beta=2\) and 1. Sampling gave \(1.330\pm0.001\) and \(1.225\pm0.002\).

With \(2e^2/h=77.48\ \mu\)S, the symmetric dot has mean conductance 185.6 \(\mu\)S without time-reversal symmetry and 171.2 \(\mu\)S with it.

### Beside a real quantum dot

Consider a GaAs dot of area 1 \(\mu\)m², with rough typical values: density \(3\times10^{11}\) cm⁻², temperature 100 mK and coherence time 1 ns. The spacing of its spin-degenerate levels is \(\delta=2\pi\hbar^2/(m^*{\rm area})=7.15\ \mu\)eV. Each open channel drains the cavity at a rate \(\delta/h\), so the dwell time is \(h/(\delta M\Gamma)=60\) ps. A crossing takes 4.2 ps, so with exponential escape about 7% of the electrons that enter leave within one crossing time. Exploring the dot takes several crossings, and more electrons leave before it is complete, so the assumption of thorough exploration holds only roughly here. Weighting path durations by an exponential loss of coherence multiplies the leading term \(\Gamma/4\) of the weak-localization dip by about 0.94; this is a large-\(M\) estimate, and for the dip of 0.186 at \(M=12\) the factor can differ by a few percent. Charging matters more. A first-order logarithmic estimate, borrowed here without derivation, lowers \(G\) by about 9%, or 0.22 in units of \(2e^2/h\), which is comparable to the dip. It uses the capacitance of an isolated disc. A gate 100 nm away would roughly triple the capacitance and lower the same estimate to about 7%, or 0.165, so whether it exceeds the dip depends on the device. If charging acts as a reduced transparency, the dip, which is close to \(\Gamma/4\), falls by a similar fraction. The difference between the two symmetry classes then shifts much less than the mean in absolute terms, but it is not more accurate in relative terms. This assumes that charging depends little on the small field that separates the classes. A rough estimate puts that field at 1.1 mT. At ten times this value the cyclotron radius is 8.3 \(\mu\)m, so orbits in the dot are only slightly bent.

Equal transparency is the assumption that a smooth point contact breaks, since it opens its channels one after another. With transparencies 1, 1, 1, 1, 0.8, 0 in each lead, whose sum is unchanged, sampling gave \(2.400\pm0.002\) and \(2.178\pm0.002\). The mean without time-reversal symmetry hardly moves, while the dip grows from 0.186 to about 0.22. Formulas (10) and (13) require the same transparency in every channel of both leads; for other barriers the composition law (1) and the kernel (6) still hold, the latter with every channel at least partly open. The numerical output follows.

## Numbers as computed

```
Jacobian times kernel minus 1, largest: 1.3e-09
Two channels: Gamma = 0.64, rho = 0.60
  kernel integral, beta=2: 1.00000000
  mean S11 from kernel: -0.600000
  <T> beta=2, kernel: 0.281600
  <T> beta=2, formula: 0.281600
  C beta=1: 0.983446
  <T> beta=1, kernel: 0.197069
  <T> beta=1, formula with C: 0.197069
  simple law N1 N2 Gamma/M: 0.320000
Form factor M=3, n=1..5: 1.0000 2.0000 3.0000 3.0000 3.0000
Example: N1 = N2 = 6, M = 12, Gamma = 0.80
  rho = 0.4472, matrices sampled = 20000
  simple law <T>: 2.4000 (2e^2/h)
  beta=2 formula: 2.3958 (2e^2/h)
  beta=2 sampled: 2.3943 +- 0.0018 (2e^2/h)
  C sampled: 1.769 +- 0.013, bound 2.894
  beta=1 formula with C: 2.2097 +- 0.0002 (2e^2/h)
  beta=1 sampled: 2.2080 +- 0.0024 (2e^2/h)
  beta=1 two leading terms: 2.2000 (2e^2/h)
  beta=2 minus beta=1: 0.1861 (2e^2/h)
  C at M = 4: 1.481 +- 0.022
  C at M = 24: 1.881 +- 0.029
  N1=2, N2=10, beta=2 formula: 1.3310
  N1=2, N2=10, beta=2 sampled: 1.3295 +- 0.0014
  N1=2, N2=10, beta=1 formula: 1.2276
  N1=2, N2=10, beta=1 sampled: 1.2254 +- 0.0019
Conductance quantum 2e^2/h: 77.481 uS
  mean conductance beta=2: 185.6 uS
  mean conductance beta=1: 171.2 uS
GaAs dot: area 1.0 um^2, T 100 mK
  density 3.0e+11 cm^-2, mass 0.067 m_e
  relative permittivity 12.9
  level spacing (spin pairs): 7.15 ueV
  thermal energy: 8.62 ueV
  dwell time: 60.3 ps
  crossing time: 4.22 ps
  crossing/dwell (early escape): 0.070
  coherence time (rough input): 1.0 ns
  dephasing factor on beta=1 dip: 0.943
  charging energy e^2/C: 311 ueV
  RC energy: 950 ueV, cutoff 10.9 ueV
  charging, relative drop of G: 0.093
  field breaking time reversal: 1.09 mT
  cyclotron radius at ten times that: 8.3 um
Channels 1,1,1,1,0.8,0 per lead (same sum):
  beta=2 sampled: 2.3997 +- 0.0018 (2e^2/h)
  beta=1 sampled: 2.1776 +- 0.0024 (2e^2/h)
```
